# Fitting a Diode with Series Resistance: Lambert W in Logarithmic Form: verification in Python

```python
"""Diode with series resistance: I = Is*(exp((V - I*R)/a) - 1), a = n*k*T/q.
Result under test: I = (a/R)*w - Is, where y = ln(w) solves y + exp(y) = z,
z = ln(r) + r + V/a and r = R*Is/a. Thus w = W0(exp(z)), without forming exp(z).
V: applied bias, Is: saturation current, n: ideality factor, R: resistance,
T: temperature, u: junction voltage divided by a.
Fit parameters are p = (ln Is, ln n, ln R), with currents in A and R in ohm.
The barrier follows from Is = area*richardson*T^2*exp(-barrier/(k*T)).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import lambertw

k_over_q = const.k / const.e
richardson = 4*np.pi*const.e*const.m_e*const.k**2 / const.h**3


def log_omega_iterates(z):
    """All Newton iterates for y + exp(y) = z; the last one is the root."""
    z = np.asarray(z, dtype=float)
    iterates = [np.where(z > 1, np.log(np.maximum(z, 1)), z)]
    for _ in range(60):
        y = iterates[-1]
        w = np.exp(y)
        step = (w + y - z) / (1 + w)
        iterates.append(y - step)
        if np.max(np.abs(step)) < 1e-8:
            return iterates
    raise RuntimeError("Newton iteration did not converge")


def reduced_bias(bias, p, temperature):
    a = np.exp(p[1]) * k_over_q * temperature
    log_r = p[0] + p[2] - np.log(a)
    return log_r + np.exp(log_r) + bias/a, log_r, a


def model(bias, p, temperature):
    """Logarithm of the current and its derivatives with respect to p."""
    z, log_r, _ = reduced_bias(bias, p, temperature)
    y = log_omega_iterates(z)[-1]
    w = np.exp(y)
    u = y - log_r
    filled = -np.expm1(-u)
    log_current = p[0] + u + np.log(filled)
    jacobian = np.column_stack([1/(1 + w), -u/(filled*(1 + w)), -w/(1 + w)])
    return log_current, jacobian


def log_current_by_root(bias, p, temperature):
    """Bracketed solution of the original circuit equation, no Lambert W."""
    sat, ideality, resistance = np.exp(p)
    a = ideality * k_over_q * temperature
    result = []
    for v in np.atleast_1d(bias):
        def mismatch(log_i):
            i = np.exp(log_i)
            return i*resistance + a*np.log1p(i/sat) - v
        result.append(brentq(mismatch, p[0] - 20, np.log(v/resistance),
                             xtol=1e-14, rtol=1e-15))
    return np.array(result)


def starting_values(bias, log_current, temperature):
    slope, intercept = np.polyfit(bias[:6], log_current[:6], 1)
    return np.array([intercept, -np.log(slope*k_over_q*temperature),
                     np.log(bias[-1]) - log_current[-1]])


def fit(bias, log_current, temperature, start):
    """Gauss-Newton with limited steps and step halving."""
    p = np.array(start, dtype=float)
    value, jac = model(bias, p, temperature)
    for count in range(100):
        residual = log_current - value
        step = np.linalg.lstsq(jac, residual, rcond=None)[0]
        size = np.max(np.abs(step))
        if size < 1e-9:
            return p, jac, count
        step *= min(1.0, 1.0/size)
        old_cost = np.sum(residual**2)
        for _ in range(40):
            trial_value, trial_jac = model(bias, p + step, temperature)
            if np.sum((log_current - trial_value)**2) <= old_cost*(1 + 1e-12):
                break
            step = step/2
        p, value, jac = p + step, trial_value, trial_jac
    raise RuntimeError("fit did not converge")


def barrier_ev(log_sat, temperature, area):
    return k_over_q*temperature*(
        np.log(area*richardson*temperature**2) - log_sat)


# Model diode and bias sweep
T, area, true_barrier, true_n, true_R = 100.0, 1e-7, 0.30, 1.10, 500.0
noise = 0.01
true_sat = area*richardson*T**2*np.exp(-true_barrier/(k_over_q*T))
p_true = np.log([true_sat, true_n, true_R])
bias = np.concatenate([np.linspace(0.04, 0.20, 17),
                       [0.3, 0.5, 1, 2, 4, 6, 7, 8]])

# Thermionic prefactor from momentum integrals over a Maxwell distribution
p_thermal = np.sqrt(2*const.m_e*const.k*T)
normal_part = quad(lambda s: s*np.exp(-s*s), 0, np.inf)[0]
transverse_part = quad(lambda s: np.exp(-s*s), -np.inf, np.inf)[0]**2
flux = (2*const.e/const.h**3*p_thermal**4/const.m_e
        * normal_part*transverse_part)
assert abs(flux/(richardson*T**2) - 1) < 1e-8

# Root and Newton error bound against high-precision Lambert W
mp.mp.dps = 40
z_test = np.array([-1000, -50, -2, 0.3, 1, 1.5, 50, 800, 1e5])
reference = np.array([float(mp.log(mp.re(mp.lambertw(mp.exp(mp.mpf(float(z)))))))
                      for z in z_test])
iterates = log_omega_iterates(z_test)
root_error = np.max(np.abs(iterates[-1] - reference)/(1 + np.abs(reference)))
assert root_error < 1e-14
for before, after in zip(iterates[:-1], iterates[1:]):
    error_before, error_after = before - reference, after - reference
    assert np.all(error_after > -1e-12)
    assert np.all(error_after <= error_before**2/2 + 1e-12)
wide_grid = np.concatenate([np.linspace(-1000, 1000, 20001),
                            np.geomspace(1000, 1e6, 1000)])
newton_steps = len(log_omega_iterates(wide_grid)) - 1

# Currents and derivatives against the original circuit equation
exact_log_current = log_current_by_root(bias, p_true, T)
model_log_current, jacobian = model(bias, p_true, T)
current_error = np.max(np.abs(model_log_current - exact_log_current))
assert current_error < 1e-12


def numerical_jacobian(v):
    h = 1e-5
    return np.column_stack([
        (log_current_by_root(v, p_true + h*e, T)
         - log_current_by_root(v, p_true - h*e, T))/(2*h) for e in np.eye(3)])


jacobian_error = np.max(np.abs(numerical_jacobian(bias) - jacobian))
assert jacobian_error < 1e-6

z_bias, log_r, a = reduced_bias(bias, p_true, T)
crossover_bias = a*(1 - log_r - np.exp(log_r))
crossover_current = np.exp(log_current_by_root(crossover_bias, p_true, T)[0])
crossover_sens = numerical_jacobian(crossover_bias)[0]
assert abs(crossover_sens[0] - 0.5) < 1e-6
assert abs(crossover_sens[2] + 0.5) < 1e-6

# Direct evaluation agrees at low bias and overflows at high bias
log_max = np.log(np.finfo(float).max)
overflow_bias = a*(log_max - log_r - np.exp(log_r))
with np.errstate(over="ignore"):
    assert np.isfinite(np.exp(reduced_bias(0.999*overflow_bias, p_true, T)[0]))
    assert np.isinf(np.exp(reduced_bias(1.001*overflow_bias, p_true, T)[0]))
safe = bias < overflow_bias
direct_current = a/true_R*lambertw(np.exp(z_bias[safe])).real - true_sat
assert np.allclose(np.log(direct_current), exact_log_current[safe],
                   rtol=0, atol=1e-11)

# Synthetic measurement and fit
rng = np.random.default_rng(12)
data = exact_log_current + noise*rng.standard_normal(len(bias))
start = starting_values(bias, data, T)
p_fit, jac_fit, fit_steps = fit(bias, data, T, start)
covariance = noise**2*np.linalg.inv(jac_fit.T @ jac_fit)
sigma = np.sqrt(np.diag(covariance))
correlation = covariance[0, 1]/(sigma[0]*sigma[1])
fit_barrier = barrier_ev(p_fit[0], T, area)
sigma_barrier = k_over_q*T*sigma[0]
chi_square = np.sum((data - model(bias, p_fit, T)[0])**2)/noise**2
assert np.all(np.abs(p_fit - p_true) < 4.5*sigma)

# Same minimum from another optimizer and from a poor start
other = least_squares(lambda p: log_current_by_root(bias, p, T) - data,
                      start, jac="3-point", method="lm",
                      xtol=1e-12, ftol=1e-14, gtol=1e-12)
assert np.max(np.abs(other.x - p_fit)) < 1e-5
poor_start = p_true + np.log([20, 1.3, 3])
p_poor, _, poor_steps = fit(bias, data, T, poor_start)
assert np.max(np.abs(p_poor - p_fit)) < 1e-7

# Predicted error against the scatter of repeated measurements
repeats = 400
barriers = []
for _ in range(repeats):
    sample = exact_log_current + noise*rng.standard_normal(len(bias))
    p_sample = fit(bias, sample, T, starting_values(bias, sample, T))[0]
    barriers.append(barrier_ev(p_sample[0], T, area))
scatter = np.std(barriers, ddof=1)
jac_true = jacobian
predicted = k_over_q*T*noise*np.sqrt(np.linalg.inv(jac_true.T @ jac_true)[0, 0])
assert abs(scatter/predicted - 1) < 0.15
assert abs(np.mean(barriers) - true_barrier) < 5*predicted/np.sqrt(repeats)

# Temperature error: complete refits at shifted assumed temperatures
shifted = []
for assumed_T in (T - 0.5, T + 0.5):
    p_shift = fit(bias, data, assumed_T,
                  starting_values(bias, data, assumed_T))[0]
    assert abs(p_shift[0] - p_fit[0]) < 1e-7
    shifted.append(barrier_ev(p_shift[0], assumed_T, area))
temperature_slope = shifted[1] - shifted[0]
assert abs(temperature_slope/(fit_barrier/T + 2*k_over_q) - 1) < 1e-4

# Straight line drawn through all points up to 0.20 V
line_slope, line_intercept = np.polyfit(bias[:17], data[:17], 1)
line_n = 1/(line_slope*k_over_q*T)
line_barrier = barrier_ev(line_intercept, T, area)
assert line_n > np.exp(p_fit[1]) + 10*np.exp(p_fit[1])*sigma[1]
assert abs(line_barrier - true_barrier) > 10*sigma_barrier

print(f"Set: T = {T:.0f} K, area = {area:.1e} m^2, barrier = {true_barrier:.2f} eV")
print(f"Set: n = {true_n:.2f}, R = {true_R:.0f} ohm, relative noise = {noise:.2f}")
print(f"Richardson constant = {richardson:.5e} A m^-2 K^-2")
print(f"kT/q = {k_over_q*T:.7f} V, a = {a:.7f} V")
print(f"Saturation current = {true_sat:.5e} A")
print(f"r = {np.exp(log_r):.5e}, ln r = {log_r:.5f}")
print(f"Crossover w=1: V = {crossover_bias:.5f} V, I = {crossover_current:.5e} A")
print(f"exp(z) overflows above z = {log_max:.3f}, V = {overflow_bias:.4f} V")
print("V (V), z, w, I without noise (A), I with noise (A), dlnI/dlnIs")
for j in (0, 6, 11, 13, 16, 19, 22, 24):
    w_j = np.exp(log_omega_iterates(z_bias[j])[-1])
    print(f"{bias[j]:.2f} {z_bias[j]:.4f} {w_j:.5e} "
          f"{np.exp(exact_log_current[j]):.5e} {np.exp(data[j]):.5e} "
          f"{jacobian[j, 0]:.5f}")
print("Newton iterates y at 8 V:")
for number, y in enumerate(log_omega_iterates(z_bias[-1])):
    print(f"  {number}: {float(y):.14f}")
print(f"Newton steps, worst case for z from -1e3 to 1e6: {newton_steps}")
print(f"Largest scaled error of y = {root_error:.1e}")
print(f"Largest error of ln I = {current_error:.1e}")
print(f"Largest derivative error = {jacobian_error:.1e}")
print(f"Start: Is = {np.exp(start[0]):.4e} A, n = {np.exp(start[1]):.4f}, "
      f"R = {np.exp(start[2]):.2f} ohm")
print(f"Fit steps: {fit_steps}; from poor start: {poor_steps}")
print(f"Fit Is = {np.exp(p_fit[0]):.4e} A, relative error {sigma[0]:.4f}")
print(f"Fit n = {np.exp(p_fit[1]):.5f} +- {np.exp(p_fit[1])*sigma[1]:.5f}")
print(f"Fit R = {np.exp(p_fit[2]):.2f} +- {np.exp(p_fit[2])*sigma[2]:.2f} ohm")
print(f"Fit barrier = {fit_barrier:.6f} +- {sigma_barrier:.6f} eV")
print(f"Fit barrier = {fit_barrier*const.e:.5e} J")
print(f"Correlation of ln Is and ln n = {correlation:.4f}")
print(f"Chi-square = {chi_square:.2f}, degrees of freedom = {len(bias) - 3}")
print(f"Barrier scatter in {repeats} repeats = {scatter*1e3:.4f} meV")
print(f"Barrier scatter predicted = {predicted*1e3:.4f} meV")
print(f"Barrier change per kelvin of T error = {temperature_slope*1e3:.4f} meV/K")
print(f"Barrier shift for factor 2 in prefactor = {k_over_q*T*np.log(2)*1e3:.4f} meV")
print(f"Line to 0.20 V: n = {line_n:.4f}, barrier = {line_barrier:.5f} eV")
print("tests ok")
```

It prints:

```
Set: T = 100 K, area = 1.0e-07 m^2, barrier = 0.30 eV
Set: n = 1.10, R = 500 ohm, relative noise = 0.01
Richardson constant = 1.20173e+06 A m^-2 K^-2
kT/q = 0.0086173 V, a = 0.0094791 V
Saturation current = 9.13005e-13 A
r = 4.81590e-08, ln r = -16.84876
Crossover w=1: V = 0.16919 V, I = 1.89581e-05 A
exp(z) overflows above z = 709.783, V = 6.8878 V
V (V), z, w, I without noise (A), I with noise (A), dlnI/dlnIs
0.04 -12.6289 3.27584e-06 6.11908e-11 6.11866e-11 1.00000
0.10 -6.2992 1.83441e-03 3.47762e-08 3.45588e-08 0.99817
0.15 -1.0244 2.73186e-01 5.17910e-06 5.20485e-06 0.78543
0.17 1.0855 1.04320e+00 1.97772e-05 1.98063e-05 0.48943
0.20 4.2504 3.11435e+00 5.90422e-05 5.95681e-05 0.24305
1.00 88.6469 8.42135e+01 1.59653e-03 1.60635e-03 0.01174
6.00 616.1250 6.09712e+02 1.15590e-02 1.15017e-02 0.00164
8.00 827.1162 8.20406e+02 1.55534e-02 1.54595e-02 0.00122
Newton iterates y at 8 V:
  0: 6.71794518923608
  1: 6.70983286730037
  2: 6.70979982419274
  3: 6.70979982364747
Newton steps, worst case for z from -1e3 to 1e6: 5
Largest scaled error of y = 3.6e-17
Largest error of ln I = 3.6e-15
Largest derivative error = 4.4e-09
Start: Is = 9.0662e-13 A, n = 1.0987, R = 517.48 ohm
Fit steps: 3; from poor start: 6
Fit Is = 9.2132e-13 A, relative error 0.0083
Fit n = 1.10087 +- 0.00085
Fit R = 498.94 +- 1.68 ohm
Fit barrier = 0.299922 +- 0.000071 eV
Fit barrier = 4.80528e-20 J
Correlation of ln Is and ln n = 0.9374
Chi-square = 19.13, degrees of freedom = 22
Barrier scatter in 400 repeats = 0.0735 meV
Barrier scatter predicted = 0.0715 meV
Barrier change per kelvin of T error = 3.1716 meV/K
Barrier shift for factor 2 in prefactor = 5.9731 meV
Line to 0.20 V: n = 1.2771, barrier = 0.28952 eV
tests ok
```
